# Thick-film resistivity fixes l(1 − p), not the surface specularity: a numerical check

```python
"""
Result under test: thick-film resistivity depends on mean free path l and
specularity p only through L = l(1-p), up to terms of order exp(-d/l):
    sigma/sigma0 = 1 - (3/8) L/d + R,
    0 < R <= 3 (1-p)^2 exp(-k) / (k^3 (1 - p exp(-k))),   k = d/l.
d: film thickness, sigma0 = 1/rho0: bulk conductivity,
u: |cosine| of the angle between the velocity and the film normal.
Lengths are in nm and resistivities in uOhm cm unless stated otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import least_squares


def gauss01(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


U_NODES, U_WEIGHTS = gauss01(300)


def film_conductivity(k, p):
    """Closed angular integral for sigma/sigma0."""
    e = np.exp(-k / U_NODES)
    f = (U_NODES - U_NODES**3) * (1 - e) / (1 - p * e)
    return 1 - 1.5 * (1 - p) / k * np.sum(U_WEIGHTS * f)


def path_conductivity(k, spec_a, spec_b):
    """sigma/sigma0 from backward paths, summed wall hit by wall hit."""
    u, wu = gauss01(90)
    x, wx = gauss01(120)
    z, wz = x**3, 3 * x**2 * wx      # nodes crowd towards the first wall
    col = u[:, None]
    first = np.exp(-k * z[None, :] / col)
    hop = np.exp(-k / col)
    total = np.zeros_like(first)
    for walls in ((spec_a, spec_b), (spec_b, spec_a)):
        memory, weight = 1 - first, first
        alive = np.ones_like(col)
        for hit in range(150):
            alive = alive * walls[hit % 2](col)
            memory = memory + alive * weight * (1 - hop)
            weight = weight * hop
        total += memory / 2
    return 1.5 * np.sum(wu * (1 - u**2) * (total @ wz))


def constant_spec(p):
    return lambda u: p + 0 * u


# The closed integral agrees with the explicit sum over paths.
path_error = 0.0
for k in (0.3, 1.0, 4.0):
    for p in (0.0, 0.5, 0.8):
        s = constant_spec(p)
        path_error = max(path_error, abs(path_conductivity(k, s, s)
                                         - film_conductivity(k, p)))
assert path_error < 1e-6

# The remainder beyond the linear law is positive and below its bound.
remainders = []
for k in (2.0, 3.0, 5.0):
    for p in (0.0, 0.5, 0.75):
        s = constant_spec(p)
        rest = path_conductivity(k, s, s) - 1 + 0.375 * (1 - p) / k
        bound = (3 * (1 - p)**2 * np.exp(-k)
                 / (k**3 * (1 - p * np.exp(-k))))
        assert 0 < rest < bound
        remainders.append((k, p, rest, bound))

# Unequal, angle-dependent faces: only a weighted average enters.
def angular_spec(u):
    return np.exp(-(1.5 * u)**2)


k_far = 12.0
deficit = k_far * (1 - path_conductivity(k_far, angular_spec,
                                         constant_spec(0.2)))
mean_loss = np.sum(U_WEIGHTS * 4 * (U_NODES - U_NODES**3)
                   * (1 - (angular_spec(U_NODES) + 0.2) / 2))
assert abs(deficit - 0.375 * mean_loss) < 1e-5

# Worked example: rough round values in the regime of copper at 300 K.
rho0, l_true, p_true = 1.7, 40.0, 0.5
L_true = l_true * (1 - p_true)
thick = np.array([200.0, 300.0, 400.0, 600.0, 1000.0])
extended = np.concatenate(([10.0, 20.0, 40.0], thick))
rel_error = 0.005


def resistivity(d, r0, l, p):
    return np.array([r0 / film_conductivity(x / l, p)
                     for x in np.atleast_1d(d)])


def refit(d, p_fixed):
    """Fit rho0 and l at fixed p; return rho0, l, largest misfit."""
    data = resistivity(d, rho0, l_true, p_true)

    def miss(q):
        return np.log(resistivity(d, rho0 * np.exp(q[0]),
                                  l_true * np.exp(q[1]), p_fixed) / data)
    start = [0.0, np.log(L_true / (1 - p_fixed) / l_true)]
    sol = least_squares(miss, start, xtol=1e-13, ftol=1e-13, gtol=1e-13)
    return (rho0 * np.exp(sol.x[0]), l_true * np.exp(sol.x[1]),
            np.max(np.abs(sol.fun)))


fits = []
for p in (0.0, 0.25, 0.75):
    r_fit, l_fit, miss_thick = refit(thick, p)
    miss_ext = refit(extended, p)[2]
    assert miss_thick < 1e-3 and miss_thick < rel_error / 5
    assert miss_ext > 10 * miss_thick
    fits.append((p, r_fit, l_fit, miss_thick, miss_ext))


def formal_error_p(d, product_known):
    """Linearised standard error of p for independent relative errors."""
    def log_rho(q):
        if product_known:            # l follows from rho0
            shift, l, p = q[0], l_true * np.exp(-q[0]), q[1]
        else:
            shift, l, p = q[0], l_true * np.exp(q[1]), q[2]
        return shift + np.log(resistivity(d, 1.0, l, p))
    q0 = np.array([0.0, p_true] if product_known else [0.0, 0.0, p_true])
    h, columns = 1e-3, []
    for i in range(len(q0)):
        step = np.zeros(len(q0))
        step[i] = h
        columns.append((log_rho(q0 + step) - log_rho(q0 - step)) / (2 * h))
    inverse = np.linalg.pinv(np.array(columns).T)
    return rel_error * np.sqrt(np.sum(inverse[-1]**2))


err_thick = formal_error_p(thick, False)
err_product = formal_error_p(thick, True)
err_extended = formal_error_p(extended, False)
assert err_thick > 1 and err_product < 0.5 and err_extended < 0.5

# Free-electron rho0*l; lattice constant is a rough value for copper.
a_lat = 0.361e-9
density = 4 / a_lat**3
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
e_fermi = (const.hbar * k_fermi)**2 / (2 * const.m_e)
product = const.hbar * k_fermi / (density * const.e**2)
kT = const.k * 300
xs = np.linspace(-40, 40, 4001)
energy = e_fermi + kT * xs
dos = ((2 * const.m_e / const.hbar**2)**1.5 * np.sqrt(energy)
       / (2 * np.pi**2))
speed = np.sqrt(2 * energy / const.m_e)
thermal = 1 / (4 * np.cosh(xs / 2)**2)
sigma_per_l = const.e**2 * np.sum(dos * speed / 3 * thermal) * (xs[1] - xs[0])
assert abs(sigma_per_l * product - 1) < 1e-4
l_free = product / (rho0 * 1e-8) * 1e9
p_free = 1 - L_true / l_free

# Cooling: rho0 falls tenfold, l rises tenfold, p is kept.
d_cold = 200.0
warm_a = resistivity(d_cold, rho0, l_true, p_true)[0]
warm_b = resistivity(d_cold, rho0, L_true, 0.0)[0]
cold_a = resistivity(d_cold, rho0 / 10, 10 * l_true, p_true)[0]
cold_b = resistivity(d_cold, rho0 / 10, 10 * L_true, 0.0)[0]
assert abs(warm_b / warm_a - 1) < 1e-3 < abs(cold_b / cold_a - 1)
# With rho0*l and p kept, cooling leaves the added resistivity unchanged
# to first order in L/d; tested here for a very thick film.
d_big = 1e5
add_warm = resistivity(d_big, rho0, l_true, p_true)[0] - rho0
add_cold = resistivity(d_big, rho0 / 10, 10 * l_true, p_true)[0] - rho0 / 10
assert abs(add_cold / add_warm - 1) < 3e-3

# Neglected effect: grain boundaries, grain size equal to thickness.
def grain_conductivity(alpha):
    return 3 * np.sum(U_WEIGHTS * U_NODES**3 / (U_NODES + alpha))


reflect = 0.25
grain_length = l_true * reflect / (1 - reflect)
assert abs((1 - grain_conductivity(1e-4)) / 1.5e-4 - 1) < 1e-3
grain_extra = 1 / grain_conductivity(grain_length / 200) - 1
surface_extra = warm_a / rho0 - 1

# Neglected effect: electrical thickness smaller than nominal thickness.
offset = 2.0
apparent = (resistivity(d_big - offset, rho0, l_true, p_true)[0]
            * d_big / (d_big - offset))
L_apparent = (apparent / rho0 - 1) * d_big * 8 / 3
assert abs(L_apparent - L_true - 8 * offset / 3) < 0.01

# Neglected effect: slow thickness waves, current crossing the ridges.
rough_rms = 2.0
phase = 2 * np.pi * np.arange(1000) / 1000
profile = 200 + rough_rms * np.sqrt(2) * np.sin(phase)
rough_extra = np.mean(1 / profile) * np.mean(profile) - 1
assert abs(rough_extra / (rough_rms / 200)**2 - 1) < 1e-2

# Neglected effect: Fermi-surface shape, one-band fcc model, hopping = 1.
grid = (np.arange(100) + 0.5) * np.pi / 100
cx, cy, cz = np.meshgrid(*(np.cos(grid),) * 3, indexing="ij", sparse=True)
sx, sy, sz = np.meshgrid(*(np.sin(grid),) * 3, indexing="ij", sparse=True)
band = -4 * (cx * cy + cy * cz + cz * cx)
vx, vy, vz = sx * (cy + cz), sy * (cz + cx), sz * (cx + cy)
v_abs = np.sqrt(vx**2 + vy**2 + vz**2)


def slope_number(filling):
    """<vx^2 |vz|> / (<vx^2> <|v|>) on the Fermi surface."""
    arg = np.clip((band - np.quantile(band, filling)) / 0.12, -300, 300)
    w = 1 / np.cosh(arg)**2
    w /= w.sum()
    return (np.sum(w * vx**2 * np.abs(vz))
            / (np.sum(w * vx**2) * np.sum(w * v_abs)))


slope_low, slope_half = slope_number(0.004), slope_number(0.5)
assert abs(slope_low - 0.375) < 0.015   # grid and smearing of a small sphere

print(f"path sum vs integral, max difference: {path_error:.1e}")
for k, p, rest, bound in remainders:
    if p == 0.5:
        print(f"k={k:.0f}, p={p}: R={rest:.2e}, bound={bound:.2e}")
print(f"mixed faces: slope {deficit:.5f}, formula {0.375*mean_loss:.5f}")
print(f"input: rho0={rho0} uOhm cm, l={l_true:.0f} nm, p={p_true}")
print(f"L = l(1-p) = {L_true:.1f} nm; assumed error {100*rel_error:.1f} %")
print("rho in uOhm cm for (l,p) = (40,0.5), (20,0), (80,0.75):")
for d in extended:
    row = [resistivity(d, rho0, L_true / (1 - p), p)[0]
           for p in (0.5, 0.0, 0.75)]
    print(f"  d={d:5.0f} nm: " + "  ".join(f"{r:.4f}" for r in row))
linear_200 = rho0 * (1 + 0.375 * L_true / 200)
print(f"first-order law at 200 nm: {linear_200:.4f} uOhm cm")
print("refits at fixed p (rho0 and l free), thick films 200-1000 nm:")
for p, r_fit, l_fit, m1, m2 in fits:
    print(f"  p={p}: rho0={r_fit:.4f} uOhm cm, l={l_fit:.2f} nm,"
          f" L={l_fit*(1-p):.2f} nm")
    print(f"    max misfit: thick {100*m1:.4f} %,"
          f" with 10-40 nm films {100*m2:.2f} %")
print(f"formal error of p, thick films only: {err_thick:.3g}")
print(f"formal error of p, thick, rho0*l known: {err_product:.3f}")
print(f"formal error of p, with 10-40 nm films: {err_extended:.3f}")
print(f"lattice constant {a_lat*1e9:.3f} nm, n = {density:.3e} m^-3")
print(f"free-electron rho0*l = {product:.3e} Ohm m^2")
print(f"  gives l = {l_free:.1f} nm and p = {p_free:.3f}")
print(f"200 nm film, warm: {warm_a:.4f} and {warm_b:.4f} uOhm cm")
print(f"200 nm film, l x 10: {cold_a:.4f} and {cold_b:.4f} uOhm cm")
print(f"  cold difference: {100*(cold_b/cold_a-1):.1f} %")
print(f"surface term at 200 nm: {100*surface_extra:.2f} % of rho0")
print(f"grain term at 200 nm (R_g={reflect}): {100*grain_extra:.2f} %")
print(f"thickness error {offset:.0f} nm: apparent L = {L_apparent:.2f} nm")
print(f"roughness {rough_rms:.0f} nm rms at 200 nm: {100*rough_extra:.3f} %")
print(f"Fermi energy {e_fermi/const.e:.2f} eV, kT/E_F = {kT/e_fermi:.4f}")
print(f"1/(k_F d) at 200 nm: {1/(k_fermi*200e-9):.1e}")
print(f"1/(k_F d) at 10 nm: {1/(k_fermi*10e-9):.1e}")
print(f"slope number: sphere 0.375, fcc low filling {slope_low:.3f}")
print(f"slope number: fcc half filling {slope_half:.3f}")
print("tests ok")
```

Running it gives:

```
path sum vs integral, max difference: 7.1e-15
k=2, p=0.5: R=1.71e-03, bound=1.36e-02
k=3, p=0.5: R=2.82e-04, bound=1.42e-03
k=5, p=0.5: R=1.29e-05, bound=4.06e-05
mixed faces: slope 0.23710, formula 0.23710
input: rho0=1.7 uOhm cm, l=40 nm, p=0.5
L = l(1-p) = 20.0 nm; assumed error 0.5 %
rho in uOhm cm for (l,p) = (40,0.5), (20,0), (80,0.75):
  d=   10 nm: 2.9929  3.2574  2.8689
  d=   20 nm: 2.3870  2.4859  2.3292
  d=   40 nm: 2.0504  2.0754  2.0285
  d=  200 nm: 1.7662  1.7662  1.7659
  d=  300 nm: 1.7436  1.7436  1.7436
  d=  400 nm: 1.7325  1.7325  1.7325
  d=  600 nm: 1.7215  1.7215  1.7215
  d= 1000 nm: 1.7128  1.7128  1.7128
first-order law at 200 nm: 1.7638 uOhm cm
refits at fixed p (rho0 and l free), thick films 200-1000 nm:
  p=0.0: rho0=1.7000 uOhm cm, l=19.99 nm, L=19.99 nm
    max misfit: thick 0.0004 %, with 10-40 nm films 1.50 %
  p=0.25: rho0=1.7000 uOhm cm, l=26.66 nm, L=19.99 nm
    max misfit: thick 0.0004 %, with 10-40 nm films 0.72 %
  p=0.75: rho0=1.6999 uOhm cm, l=80.42 nm, L=20.10 nm
    max misfit: thick 0.0042 %, with 10-40 nm films 0.48 %
formal error of p, thick films only: 76.9
formal error of p, thick, rho0*l known: 0.100
formal error of p, with 10-40 nm films: 0.140
lattice constant 0.361 nm, n = 8.502e+28 m^-3
free-electron rho0*l = 6.573e-16 Ohm m^2
  gives l = 38.7 nm and p = 0.483
200 nm film, warm: 1.7662 and 1.7662 uOhm cm
200 nm film, l x 10: 0.2387 and 0.2486 uOhm cm
  cold difference: 4.1 %
surface term at 200 nm: 3.89 % of rho0
grain term at 200 nm (R_g=0.25): 9.79 %
thickness error 2 nm: apparent L = 25.34 nm
roughness 2 nm rms at 200 nm: 0.010 %
Fermi energy 7.05 eV, kT/E_F = 0.0037
1/(k_F d) at 200 nm: 3.7e-04
1/(k_F d) at 10 nm: 7.4e-03
slope number: sphere 0.375, fcc low filling 0.375
slope number: fcc half filling 0.224
tests ok
```
